# Why Barrett's Model Is Nearly Classical for Strontium Titanate at 300 K: verification in Python

```python
# Result under test: in Barrett's model of SrTiO3,
#   eps = C / (Teff - T0),  Teff = (T1/2) coth(T1 / (2 T)),
# the net quantum shift Teff - T is close to T1^2 / (12 T), about 1.8 K
# for T1 = 80 K and T = 300 K, although zero-point motion alone gives T1/2.
# Symbols: T temperature, T1 = hbar*Omega/kB quantum temperature, C Curie
# constant, T0 classical Curie-Weiss temperature, eps relative permittivity.
# Cell model, energies in kelvin, x and p dimensionless with [x, p] = i:
#   H = T1 (p^2 + x^2) / 2 + g x^4 / 4,  g = quartic coupling.
# Capacitor: V = t (D/(eps0 eps) + beta D^3) + lam D/eps0, with D charge per
# area, t film thickness, lam interface thickness / interface permittivity.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

C, T0, T1, T = 8.0e4, 35.5, 80.0, 300.0      # rough typical bulk values


def t_eff(temp, tq=T1):
    return 0.5 * tq / np.tanh(0.5 * tq / temp)


def eps_quantum(temp):
    return C / (t_eff(temp) - T0)


def eps_classical(temp):
    return C / (temp - T0)


def occupation_from_levels(temp, tq):
    n = np.arange(5000)
    weight = np.exp(-n * tq / temp)
    return np.sum(n * weight) / np.sum(weight)


# Quantum cell on a sinc grid
h = 0.15
x = h * np.arange(-133, 134)
idx = np.arange(x.size)
gap = idx[:, None] - idx[None, :]
safe = np.where(gap == 0, 1, gap)
kinetic = np.where(gap == 0, np.pi**2 / 6, (-1.0)**np.abs(gap) / safe**2) / h**2


def quantum_cell(temp, g):
    """Thermal variance of x and inverse static response (kelvin)."""
    ham = T1 * kinetic + np.diag(0.5 * T1 * x**2 + 0.25 * g * x**4)
    energy, vec = np.linalg.eigh(ham)
    prob = np.exp(-(energy - energy[0]) / temp)
    prob /= prob.sum()
    variance = np.sum(prob * (vec**2 * x[:, None]**2).sum(axis=0))
    xmat = vec.T @ (x[:, None] * vec)
    de = energy[:, None] - energy[None, :]
    dp = prob[None, :] - prob[:, None]
    np.fill_diagonal(de, 1.0)
    kernel = dp / de
    np.fill_diagonal(kernel, prob / temp)
    return variance, 1.0 / np.sum(xmat**2 * kernel)


def classical_stiffness(temp, g, a=T1):
    y = np.linspace(-30, 30, 12001)
    weight = np.exp(-(0.5 * a * y**2 + 0.25 * g * y**4) / temp)
    return temp * weight.sum() / np.sum(y**2 * weight)


# Harmonic variance from diagonalization against the coth law
for temp in (20.0, 80.0, 300.0):
    variance, stiffness = quantum_cell(temp, 0.0)
    assert abs(T1 * variance / t_eff(temp) - 1) < 1e-7
    assert abs(stiffness / T1 - 1) < 1e-7

# Level sum, cancellation of the half quantum, and series
n_bose = occupation_from_levels(T, T1)
assert abs(T1 * (n_bose + 0.5) - t_eff(T)) < 1e-8
z = sp.symbols('z')
series = sp.series(z * sp.cosh(z) / sp.sinh(z), z, 0, 6).removeO()
assert sp.simplify(series - (1 + z**2 / 3 - z**4 / 45)) == 0
shift = t_eff(T) - T
leading = T1**2 / (12 * T)
next_term = -T1**4 / (720 * T**3)
assert abs(T1 * (n_bose + 0.5) - T - leading - next_term) < 1e-4
deficit = T / T1 - n_bose
assert abs(deficit - 0.5 + T1 / (12 * T)) < 1e-4

# Weak quartic coupling: response difference must give the Barrett shift
g_weak = 0.01
k_weak = quantum_cell(T, g_weak)[1]
shift_weak = (k_weak - classical_stiffness(T, g_weak)) * T1 / (3 * g_weak)
assert abs(shift_weak / shift - 1) < 0.01

# Strong coupling: added bare stiffness and equivalent temperature shift
g_strong = 20.0
k_strong = quantum_cell(T, g_strong)[1]
k_class = classical_stiffness(T, g_strong)
added = g_strong * T1 / (4 * T)
k_added = classical_stiffness(T, g_strong, T1 + added)
assert abs((k_strong - k_class) / (k_added - k_class) - 1) < 0.05
shift_strong = brentq(
    lambda q: classical_stiffness(q, g_strong) - k_strong, 250, 400) - T
assert 0 < shift_strong < 10

# Permittivity and its relative change
eq, ec = eps_quantum(T), eps_classical(T)
change = eq / ec - 1
assert abs(change + shift / (t_eff(T) - T0)) < 1e-12
eps_no_zero_point = C / (T1 * n_bose - T0)
t_ten = brentq(lambda q: eps_quantum(q) / eps_classical(q) - 0.9, 60, 300)

# Harder modes taking one tenth of the classical thermal stiffening
kelvin_per_mev = 1e-3 * const.e / const.k
share = 0.1
hard = []
for mev in (25.0, 68.0):
    tq = mev * kelvin_per_mev
    from_levels = tq * (occupation_from_levels(T, tq) + 0.5)
    assert abs(from_levels - t_eff(T, tq)) < 1e-8
    total = (1 - share) * shift + share * (from_levels - T)
    hard.append((mev, tq, total, -total / (T + total - T0)))

# Memory capacitor with rough typical values
thick, volt = 8e-9, 0.5
beta, lam = 7e9, 0.05e-9
breakdown = 2.0                                # MV/cm, rough
field = volt / thick
e0 = const.epsilon_0


def charge(eps, b, interface):
    return brentq(lambda d: thick * (d / (e0 * eps) + b * d**3)
                  + interface * d / e0 - volt, 0, 1, xtol=1e-15)


def charge_from_energy(eps, b, interface):
    def energy(d):
        return (thick * (d**2 / (2 * e0 * eps) + b * d**4 / 4)
                + interface * d**2 / (2 * e0) - volt * d)
    return minimize_scalar(energy, bounds=(0, 0.5), method='bounded',
                           options={'xatol': 1e-11}).x


cases = [('ideal film', 0.0, 0.0), ('field saturation', beta, 0.0),
         ('interface layer', 0.0, lam), ('both', beta, lam)]
device = []
for name, b, interface in cases:
    dq = charge(eq, b, interface)
    dc = charge(ec, b, interface)
    assert abs(charge_from_energy(eq, b, interface) / dq - 1) < 1e-5
    film = thick * dq / (e0 * eq)
    slope = film + 3 * thick * b * dq**3 + interface * dq / e0
    sensitivity = film / slope
    assert abs(np.log(dq / dc) / (sensitivity * np.log(eq / ec)) - 1) < 0.02
    eff = dq / (e0 * field)
    device.append((name, dq * 100, eff, 3.9 * thick * 1e9 / eff,
                   100 * (dq / dc - 1), sensitivity))
t_use = 85 + const.zero_Celsius
eu = eps_quantum(t_use)

print(f"Inputs: C = {C:.0f} K, T0 = {T0} K, T1 = {T1:.0f} K, T = {T:.0f} K")
print(f"Quantum hbar*Omega = {T1 / kelvin_per_mev:.2f} meV")
print(f"T1/(2T) = {T1 / (2 * T):.4f}")
print(f"Teff = {t_eff(T):.3f} K")
print(f"Net shift Teff - T = {shift:.4f} K")
print(f"Leading term T1^2/(12T) = {leading:.4f} K")
print(f"Next term = {next_term:.4f} K")
print(f"Bose occupation n = {n_bose:.4f}; classical T/T1 = {T / T1:.4f}")
print(f"Occupation deficit = {deficit:.4f} quanta = {deficit * T1:.3f} K")
print(f"Zero-point part = {T1 / 2:.1f} K; Bose part = {T1 * n_bose:.3f} K")
print(f"eps quantum = {eq:.2f}; eps classical = {ec:.2f}")
print(f"Relative change of eps = {100 * change:.3f} %")
print(f"eps with zero-point term deleted = {eps_no_zero_point:.1f}")
print(f"  change from full quantum = {100 * (eps_no_zero_point / eq - 1):.1f} %")
print(f"Other convention, Ts = 80 K: shift = {t_eff(T, 160.0) - T:.2f} K")
print("T (K), Teff (K), eps quantum, eps classical, change (%)")
for q in (50.0, 100.0, 200.0, 300.0):
    r = 100 * (eps_quantum(q) / eps_classical(q) - 1)
    print(f"  {q:.0f}, {t_eff(q):.2f}, {eps_quantum(q):.1f}, "
          f"{eps_classical(q):.1f}, {r:.2f}")
print(f"eps quantum at 4 K = {eps_quantum(4.0):.0f}")
print(f"Quantum reduction reaches 10 % at T = {t_ten:.1f} K")
print(f"Weak cell, g = {g_weak} K: shift = {shift_weak:.4f} K")
print(f"Strong cell, g = {g_strong:.0f} K: stiffness/T1 = {k_strong / T1:.3f}")
print(f"  added bare stiffness = {added:.3f} K")
print(f"  stiffness gain: diagonalized = {k_strong - k_class:.4f} K, "
      f"from added stiffness = {k_added - k_class:.4f} K")
print(f"  equivalent temperature shift = {shift_strong:.2f} K")
print(f"Hard mode with share {share} of thermal stiffening:")
for mev, tq, total, rel in hard:
    print(f"  {mev:.0f} meV ({tq:.0f} K): total shift = {total:.2f} K, "
          f"eps change = {100 * rel:.2f} %")
print(f"Capacitor: t = {thick * 1e9:.0f} nm, V = {volt} V, "
      f"mean field = {field * 1e-8:.3f} MV/cm")
print(f"  beta = {beta:.1e} V m^5/C^3, lam = {lam * 1e9:.2f} nm (rough)")
print(f"  field / rough breakdown field ({breakdown:.0f} MV/cm) = "
      f"{field * 1e-8 / breakdown:.2f}")
print("Case: charge (uC/cm2), effective eps, EOT (nm), "
      "quantum change of charge (%), sensitivity")
for name, q, eff, eot, rel, sens in device:
    print(f"  {name}: {q:.2f}, {eff:.1f}, {eot:.3f}, {rel:.3f}, {sens:.3f}")
print(f"At 85 C ({t_use:.2f} K): shift = {t_eff(t_use) - t_use:.3f} K, "
      f"eps = {eu:.1f}")
print(f"  eps change from 300 K = {100 * (eu / eq - 1):.1f} %")
print("success")
```

Running it gives:

```
Inputs: C = 80000 K, T0 = 35.5 K, T1 = 80 K, T = 300 K
Quantum hbar*Omega = 6.89 meV
T1/(2T) = 0.1333
Teff = 301.776 K
Net shift Teff - T = 1.7757 K
Leading term T1^2/(12T) = 1.7778 K
Next term = -0.0021 K
Bose occupation n = 3.2722; classical T/T1 = 3.7500
Occupation deficit = 0.4778 quanta = 38.224 K
Zero-point part = 40.0 K; Bose part = 261.776 K
eps quantum = 300.44; eps classical = 302.46
Relative change of eps = -0.667 %
eps with zero-point term deleted = 353.6
  change from full quantum = 17.7 %
Other convention, Ts = 80 K: shift = 7.08 K
T (K), Teff (K), eps quantum, eps classical, change (%)
  50, 60.24, 3233.9, 5517.2, -41.38
  100, 105.28, 1146.5, 1240.3, -7.56
  200, 202.66, 478.6, 486.3, -1.59
  300, 301.78, 300.4, 302.5, -0.67
eps quantum at 4 K = 17778
Quantum reduction reaches 10 % at T = 88.8 K
Weak cell, g = 0.01 K: shift = 1.7732 K
Strong cell, g = 20 K: stiffness/T1 = 2.104
  added bare stiffness = 1.333 K
  stiffness gain: diagonalized = 0.9547 K, from added stiffness = 0.9590 K
  equivalent temperature shift = 5.23 K
Hard mode with share 0.1 of thermal stiffening:
  25 meV (290 K): total shift = 3.90 K, eps change = -1.45 %
  68 meV (789 K): total shift = 17.18 K, eps change = -6.10 %
Capacitor: t = 8 nm, V = 0.5 V, mean field = 0.625 MV/cm
  beta = 7.0e+09 V m^5/C^3, lam = 0.05 nm (rough)
  field / rough breakdown field (2 MV/cm) = 0.31
Case: charge (uC/cm2), effective eps, EOT (nm), quantum change of charge (%), sensitivity
  ideal film: 16.63, 300.4, 0.104, -0.667, 1.000
  field saturation: 12.76, 230.6, 0.135, -0.349, 0.524
  interface layer: 5.78, 104.4, 0.299, -0.232, 0.347
  both: 5.66, 102.3, 0.305, -0.218, 0.327
At 85 C (358.15 K): shift = 1.488 K, eps = 246.8
  eps change from 300 K = -17.9 %
success
```
